# Completeness of the induced irreps of a finite space group

Under periodic boundary conditions a space group becomes a finite group, and its irreducible representations (irreps) can be counted. We construct one representation for each star of wave vectors and each small irrep belonging to that star. We then prove that these representations are irreducible and mutually inequivalent, and that the squares of their dimensions add up to the order of the group, so that no irrep is missing.

## 1. Premises and conventions

An element $\{R|\mathbf v\}$ of a space group in $\nu=2$ or $3$ dimensions moves the point $\mathbf r$ to $R\mathbf r+\mathbf v$, with $R$ orthogonal. Products and inverses are

$$
\{R|\mathbf v\}\{R'|\mathbf v'\}=\{RR'|\mathbf v+R\mathbf v'\},\qquad \{R|\mathbf v\}^{-1}=\{R^{-1}|-R^{-1}\mathbf v\}. \tag{1}
$$

We write $I$ for a unit matrix of any size and $e$ for the identity of a group. The pure translations $\{I|\mathbf t\}$, abbreviated to $\mathbf t$, form a lattice $\Lambda$ with primitive vectors $\mathbf a_1,\dots,\mathbf a_\nu$. The rotational parts $R$ form the finite point group $P$. The vectors $\mathbf v$ need not belong to $\Lambda$, so glide reflections and screw rotations are allowed. Equation (1) gives

$$
\{R|\mathbf v\}\{I|\mathbf t\}\{R|\mathbf v\}^{-1}=\{I|R\mathbf t\}. \tag{2}
$$

Thus $P$ maps $\Lambda$ onto itself, and the translations form a normal subgroup.

The Born–von Kármán condition identifies the translations $L\mathbf a_i$ with the identity, with the same positive integer $L$ for every direction. The sublattice $L\Lambda$ is mapped onto itself by $P$, so by (2) it is also normal. The quotient of the space group by $L\Lambda$ is the finite space group $G$. It contains the abelian normal subgroup $T=\Lambda/L\Lambda$ of order $N=L^\nu$, the number of cells on the torus. Since $G/T\cong P$,

$$
|G|=N|P|. \tag{3}
$$

All representations are linear, complex and finite-dimensional; antiunitary operations are not part of $G$. We use four standard theorems for a finite group $F$.

1. **Maschke's theorem.** Every representation is a direct sum of irreps.
2. **Schur's lemma.** An intertwiner of two representations $D$ and $D'$ is a linear map $A$ with $AD(g)=D'(g)A$ for all $g$. Between inequivalent irreps it is zero, and from an irrep to itself it is a multiple of $I$.
3. **Burnside's count.** The squares of the dimensions of all inequivalent irreps add up to $|F|$, and the number of these irreps equals the number of conjugacy classes.
4. **Character orthogonality.** An irrep with character $\chi_\mu$ occurs in a representation with character $\chi$ with the multiplicity

$$
m_\mu=\frac1{|F|}\sum_{g\in F}\chi_\mu(g)^*\,\chi(g). \tag{4}
$$

## 2. Wave vectors and stars

Define reciprocal vectors by $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. The group $T$ is a product of $\nu$ cyclic groups of order $L$, so its irreps are the $N$ one-dimensional representations

$$
\lambda_{\mathbf k}(\mathbf t)=\exp(-i\mathbf k\cdot\mathbf t),\qquad \mathbf k=\sum_{j=1}^{\nu}\frac{\kappa_j}{L}\,\mathbf b_j, \tag{5}
$$

with integers $\kappa_j$ taken modulo $L$. Two wave vectors give the same irrep precisely when they differ by a reciprocal lattice vector. We then write $\mathbf k\equiv\mathbf k'$ and count them as one.

Let $D$ represent $G$, or a subgroup containing $T$, on a space $V$. By Maschke's theorem applied to $T$, the space is the direct sum of the subspaces $V_{\mathbf k}$ on which each translation acts as the number $\lambda_{\mathbf k}(\mathbf t)$. For $\psi\in V_{\mathbf k}$ and $g=\{R|\mathbf v\}$, equation (2) gives

$$
D(\mathbf t)D(g)\psi=D(g)D(R^{-1}\mathbf t)\psi=\lambda_{R\mathbf k}(\mathbf t)\,D(g)\psi ,
$$

because $\mathbf k\cdot R^{-1}\mathbf t=R\mathbf k\cdot\mathbf t$ for orthogonal $R$. The same argument applies to $g^{-1}$, and therefore

$$
D(g)V_{\mathbf k}=V_{R\mathbf k}. \tag{6}
$$

The point group preserves the reciprocal lattice and so permutes the $N$ wave vectors. The orbit of $\mathbf k$ is its **star**, and the $s_{\mathbf k}$ distinct members of the orbit are the **arms**. The **little co-group** $P_{\mathbf k}$ consists of the $R\in P$ with $R\mathbf k\equiv\mathbf k$. The **little group** $G_{\mathbf k}$ consists of all elements of $G$ whose rotational part lies in $P_{\mathbf k}$; it contains $T$ and has order $N|P_{\mathbf k}|$.

Two rotations $R$ and $R'$ send $\mathbf k$ to the same arm precisely when $R^{-1}R'\in P_{\mathbf k}$. The arms therefore correspond one to one to the left cosets of $P_{\mathbf k}$ in $P$, and equally to those of $G_{\mathbf k}$ in $G$. Moreover, each wave vector lies in one star and in no other. These two facts read

$$
s_{\mathbf k}\,|P_{\mathbf k}|=|P|,\qquad \sum_{\text{stars}}s_{\mathbf k}=N. \tag{7}
$$

From now on we fix one representative arm $\mathbf k$ in each star. A sum over stars is a sum over these representatives.

## 3. Induction

Let $H$ be a subgroup of a finite group $F$, with left coset representatives $q_0=e,q_1,\dots,q_{s-1}$, and let $\tau$ be a representation of $H$ of dimension $d$. Put $\dot\tau(g)=\tau(g)$ for $g\in H$ and $\dot\tau(g)=0$ otherwise. The **induced representation** consists of the $s\times s$ arrays of $d\times d$ blocks

$$
D(g)_{ij}=\dot\tau(q_i^{-1}gq_j). \tag{8}
$$

To verify the multiplication law, consider

$$
[D(g)D(g')]_{ij}=\sum_l\dot\tau(q_i^{-1}gq_l)\,\dot\tau(q_l^{-1}g'q_j).
$$

The element $g'q_j$ lies in a single coset $q_lH$, so a single value of $l$ contributes. For it, $h=q_l^{-1}g'q_j$ belongs to $H$. The element $q_i^{-1}gq_l$ then lies in $H$ precisely when its product with $h$, which is $q_i^{-1}gg'q_j$, does. In either case the sum equals $\dot\tau(q_i^{-1}gg'q_j)=D(gg')_{ij}$. Since also $D(e)=I$, equation (8) defines a representation of dimension $sd$. Its character is the sum of the traces of the diagonal blocks,

$$
\chi(g)=\sum_j\operatorname{tr}\dot\tau(q_j^{-1}gq_j). \tag{9}
$$

## 4. The small irreps and their dimensions

A **small irrep** at $\mathbf k$ is an irrep $\tau^{\mathbf k\alpha}$ of $G_{\mathbf k}$ in which the translations act as

$$
\tau^{\mathbf k\alpha}(\mathbf t)=\lambda_{\mathbf k}(\mathbf t)\,I. \tag{10}
$$

The label $\alpha$ runs over the inequivalent small irreps, and $d_{\mathbf k\alpha}$ denotes their dimensions. We need the sum of the squares of these dimensions.

Induce $\lambda_{\mathbf k}$ from $T$ to $G_{\mathbf k}$, and call the result $Y$. Its dimension is the index $|P_{\mathbf k}|$. Because $T$ is normal, $q_j^{-1}gq_j$ lies in $T$ precisely when $g$ does, so by (9) the character of $Y$ vanishes outside $T$. On a translation, each term of (9) equals $\lambda_{R_j\mathbf k}(\mathbf t)$, where $R_j$ is the rotational part of $q_j$. Here $R_j\in P_{\mathbf k}$, so all terms are equal and

$$
\chi_Y(\mathbf t)=|P_{\mathbf k}|\,\lambda_{\mathbf k}(\mathbf t).
$$

Let $\tau$ be any irrep of $G_{\mathbf k}$, acting on a space $W$. By (4), its multiplicity in $Y$ is

$$
\frac{1}{N|P_{\mathbf k}|}\sum_{\mathbf t\in T}[\operatorname{tr}\tau(\mathbf t)]^*\,|P_{\mathbf k}|\,\lambda_{\mathbf k}(\mathbf t)
=\frac1N\sum_{\mathbf t\in T}[\operatorname{tr}\tau(\mathbf t)]^*\lambda_{\mathbf k}(\mathbf t)=\dim W_{\mathbf k}.
$$

The last step is the complex conjugate of (4) for the group $T$: it counts how often $\lambda_{\mathbf k}$ occurs in $W$.

By (6), $W_{\mathbf k}$ is invariant under $G_{\mathbf k}$. As $\tau$ is irreducible, $W_{\mathbf k}$ is either zero or the whole of $W$, and the second case is condition (10). Hence $Y$ contains each small irrep $d_{\mathbf k\alpha}$ times and contains no other irrep. Equating dimensions gives

$$
\sum_\alpha d_{\mathbf k\alpha}^2=|P_{\mathbf k}|. \tag{11}
$$

This proof makes no assumption about fractional translations, so (11) holds for symmorphic and nonsymmorphic groups alike.

For a symmorphic group the small irreps can be written down at once. With a suitable origin every element is $\{R|\mathbf t\}=\{I|\mathbf t\}\{R|\mathbf 0\}$ with $\mathbf t\in T$, and (10) forces the form

$$
\tau^{\mathbf k\alpha}(\{R|\mathbf t\})=\lambda_{\mathbf k}(\mathbf t)\,\rho_\alpha(R), \tag{12}
$$

where $\rho_\alpha$ represents $P_{\mathbf k}$. Conversely, any representation of $P_{\mathbf k}$ inserted in (12) obeys the product law (1), because $\lambda_{\mathbf k}(R\mathbf t')=\lambda_{\mathbf k}(\mathbf t')$ for $R\in P_{\mathbf k}$. Scalar factors change neither invariant subspaces nor intertwiners. The small irreps of a symmorphic group thus correspond one to one to the irreps of $P_{\mathbf k}$.

## 5. Irreducibility and inequivalence

Let $D^{\mathbf k\alpha}$ be the representation of $G$ induced from $\tau^{\mathbf k\alpha}$. For a given star we use the same coset representatives $q_j=\{R_j|\mathbf v_j\}$ of $G_{\mathbf k}$ in $G$ for all $\alpha$. The arms are $\mathbf k_j=R_j\mathbf k$, with $\mathbf k_0=\mathbf k$, and

$$
\dim D^{\mathbf k\alpha}=s_{\mathbf k}\,d_{\mathbf k\alpha}. \tag{13}
$$

Three sets of blocks follow from (8). For a translation, $q_i^{-1}\mathbf t\,q_j$ lies in $G_{\mathbf k}$ precisely when $i=j$, and it is then the translation $R_j^{-1}\mathbf t$. For $h\in G_{\mathbf k}$, the element $q_i^{-1}hq_0$ lies in $G_{\mathbf k}$ precisely when $i=0$. Finally, $q_i^{-1}q_jq_0$ lies in $G_{\mathbf k}$ precisely when $i=j$, and it is then $e$. Therefore

$$
D^{\mathbf k\alpha}(\mathbf t)_{ij}=\delta_{ij}\,\lambda_{\mathbf k_j}(\mathbf t)\,I, \tag{14}
$$

$$
D^{\mathbf k\alpha}(h)_{i0}=\delta_{i0}\,\tau^{\mathbf k\alpha}(h),\qquad D^{\mathbf k\alpha}(q_j)_{i0}=\delta_{ij}\,I. \tag{15}
$$

The arms are distinct, so (14) identifies block $j$ with the subspace $V_{\mathbf k_j}$.

Now let $A$ be an intertwiner between two such representations,

$$
A\,D^{\mathbf k\alpha}(g)=D^{\mathbf k'\beta}(g)\,A\qquad\text{for all }g\in G, \tag{16}
$$

and divide $A$ into blocks $A_{ij}$. We determine it in three steps.

**Translations.** With $g=\mathbf t$, equations (14) and (16) give

$$
[\lambda_{\mathbf k_j}(\mathbf t)-\lambda_{\mathbf k'_i}(\mathbf t)]\,A_{ij}=0\qquad\text{for all }\mathbf t .
$$

Thus $A_{ij}=0$ unless $\mathbf k'_i\equiv\mathbf k_j$. Different stars have no arm in common, so for them $A=0$. For the same star the representatives coincide, $\mathbf k'=\mathbf k$, and $A$ is block diagonal.

**Coset representatives.** Take $\mathbf k'=\mathbf k$ and $g=q_j$. By (15), the $(j,0)$ block of (16) reads $A_{jj}=A_{00}$. All diagonal blocks are equal.

**The little group.** Take $g=h\in G_{\mathbf k}$. By (15), the $(0,0)$ block of (16) reads

$$
A_{00}\,\tau^{\mathbf k\alpha}(h)=\tau^{\mathbf k\beta}(h)\,A_{00}.
$$

By Schur's lemma, $A_{00}$ vanishes for $\alpha\ne\beta$ and is a multiple of $I$ for $\alpha=\beta$.

The space of intertwiners, written $\operatorname{Hom}_G$, therefore has the dimension

$$
\dim\operatorname{Hom}_G(D^{\mathbf k\alpha},D^{\mathbf k'\beta})=\delta_{\mathbf k\mathbf k'}\,\delta_{\alpha\beta}. \tag{17}
$$

If $D^{\mathbf k\alpha}$ were reducible, Maschke's theorem would split it into two nonzero invariant subspaces. The projector onto one along the other would be an intertwiner that is not a multiple of $I$, contrary to (17). Hence $D^{\mathbf k\alpha}$ is **irreducible**. An equivalence is an invertible intertwiner, so (17) also shows that representations with different stars, or with the same star and different small irreps, are **inequivalent**.

The irreducibility is an instance of **Mackey's criterion**. This states that a representation induced from an irrep $\tau$ of $H$ is irreducible precisely when, for every $g\notin H$, the representations $x\mapsto\tau(x)$ and $x\mapsto\tau(g^{-1}xg)$ of $H\cap gHg^{-1}$ have no irrep in common. For $H=G_{\mathbf k}$ the intersection contains $T$. On $T$ the two representations are multiples of $\lambda_{\mathbf k}$ and $\lambda_{R\mathbf k}$, which differ because the rotational part $R$ of $g$ lies outside $P_{\mathbf k}$. A common irrep would have to restrict to both, so the criterion is met.

## 6. Completeness

Add the squared dimensions (13) over all stars and small irreps. Using first (11), then the two relations (7), and finally (3), we find

$$
\begin{aligned}
\sum_{\text{stars}}\sum_\alpha\left(\dim D^{\mathbf k\alpha}\right)^2
&=\sum_{\text{stars}}s_{\mathbf k}^2\sum_\alpha d_{\mathbf k\alpha}^2
=\sum_{\text{stars}}s_{\mathbf k}^2\,|P_{\mathbf k}|\\
&=|P|\sum_{\text{stars}}s_{\mathbf k}=N|P|=|G|.
\end{aligned} \tag{18}
$$

By Section 5, the terms on the left belong to distinct irreps of $G$. By Burnside's count, the sum over all irreps is $|G|$. An irrep absent from our list would add a positive term to a sum that has already reached this value, so there is none.

**Theorem.** Let $G$ be a finite Born–von Kármán space group as defined in Section 1, and choose one wave vector $\mathbf k$ from each star. Every complex irrep of $G$ is equivalent to one and only one of the induced representations $D^{\mathbf k\alpha}$.

The proof holds for any choice of representative arms and coset representatives. Another choice gives another complete list, and hence the same irreps up to equivalence and order. Three further consequences follow.

**Number of classes.** By Burnside's count, the number of small irreps summed over the stars equals the number of conjugacy classes of $G$.

**Reduction of a representation.** By the theorem, any representation space $V$ of $G$ is a direct sum of the $D^{\mathbf k\alpha}$, with multiplicities $m_{\mathbf k\alpha}$. By (14) and (15), each copy of $D^{\mathbf k\alpha}$ contributes one copy of $\tau^{\mathbf k\alpha}$ to $V_{\mathbf k}$, and the other stars contribute nothing. Thus

$$
V_{\mathbf k}\cong\bigoplus_\alpha m_{\mathbf k\alpha}\,\tau^{\mathbf k\alpha}\quad\text{under }G_{\mathbf k}, \tag{19}
$$

and all multiplicities can be read from one arm of each star. By Schur's lemma, a Hamiltonian that commutes with $G$ reduces to one Hermitian matrix of size $m_{\mathbf k\alpha}$ for each irrep. Each eigenvalue of that matrix is repeated $s_{\mathbf k}d_{\mathbf k\alpha}$ times in the spectrum.

**Double groups.** In the double group, each element of $G$ has two lifts that differ by the central rotation $\bar E$ through $2\pi$, with $\bar E^2=e$. The translations, lifted with the unit spin matrix, still form an abelian normal subgroup obeying (2), and the quotient has order $2|P|$. The steps leading to (18) use no other property, so the induced irreps are complete, with squared dimensions adding up to $2N|P|$. By Schur's lemma $\bar E$ acts as $+I$ or $-I$ in each of them. Those with $+I$ are the irreps of $G$ and contribute $N|P|$. The double-valued irreps contribute the remaining $N|P|$.

## 7. Illustration: a square CuO₂ plane on a 4 × 4 torus

Take as a model a flat square lattice, with the lattice constant as the unit of length. Copper sites lie at the integer points $\mathbf n=(n_1,n_2)$ and oxygen sites at $\mathbf n+(\tfrac12,0)$ and $\mathbf n+(0,\tfrac12)$. As a two-dimensional pattern it has the symmorphic group $p4mm$. The point group $P=C_{4v}$ about a copper site consists of $I$, the counterclockwise quarter turn $C_4$, its powers $C_2$ and $C_4^{-1}$, and four mirrors. The mirrors $\sigma_x$, $\sigma_y$, $\sigma_d$ and $\sigma_{d'}$ send $(x,y)$ to $(-x,y)$, $(x,-y)$, $(y,x)$ and $(-y,-x)$, respectively. With $L=4$ there are $N=16$ cells, and $|G|=128$.

### Stars and irreps

The wave vectors are $\mathbf k=\tfrac{\pi}{2}(\kappa_1,\kappa_2)$, with $\kappa_1,\kappa_2$ modulo 4. Since $-2$ and $2$ are the same modulo 4, the mirror $\sigma_x$ fixes every wave vector with $\kappa_1=0$ or $2$. Applying $P$ gives six stars; the first arm listed is the representative.

| Star | Arms $(\kappa_1,\kappa_2)$ | $P_{\mathbf k}$ | $\lvert P_{\mathbf k}\rvert$ | $s_{\mathbf k}$ | Dimensions $s_{\mathbf k}d_{\mathbf k\alpha}$ | $s_{\mathbf k}^2\lvert P_{\mathbf k}\rvert$ |
|---|---|---|---|---|---|---|
| $\Gamma$ | $(0,0)$ | $C_{4v}$ | 8 | 1 | 1, 1, 1, 1, 2 | 8 |
| $M$ | $(2,2)$ | $C_{4v}$ | 8 | 1 | 1, 1, 1, 1, 2 | 8 |
| $X$ | $(2,0),(0,2)$ | $\{I,C_2,\sigma_x,\sigma_y\}$ | 4 | 2 | 2, 2, 2, 2 | 16 |
| $\Delta$ | $(1,0),(0,1),(3,0),(0,3)$ | $\{I,\sigma_y\}$ | 2 | 4 | 4, 4 | 32 |
| $\Sigma$ | $(1,1),(3,1),(3,3),(1,3)$ | $\{I,\sigma_d\}$ | 2 | 4 | 4, 4 | 32 |
| $Z$ | $(2,1),(3,2),(2,3),(1,2)$ | $\{I,\sigma_x\}$ | 2 | 4 | 4, 4 | 32 |

The dimensions follow from (12) and (13). The group $C_{4v}$ has the two-dimensional vector irrep $E$ and four one-dimensional irreps $A_1,A_2,B_1,B_2$, in which $(\sigma_x,\sigma_d)$ have the signs $(+,+)$, $(-,-)$, $(+,-)$, $(-,+)$. The four small irreps at $X$ are labelled by the signs of $(\sigma_x,\sigma_y)$. The two at each of $\Delta$, $\Sigma$ and $Z$ are labelled by the sign of the single mirror.

The arms add up to 16, which is $N$. The last column adds up to

$$
8+8+16+32+32+32=128=|G|,
$$

as (18) requires. The group therefore has 20 irreps: eight of dimension 1, six of dimension 2 and six of dimension 4.

For example, at $Z$ choose $q_j=\{C_4^{\,j}|\mathbf 0\}$ with $j=0,\dots,3$. Equation (14) gives for both $Z_+$ and $Z_-$

$$
D(\mathbf a_1)=\operatorname{diag}(-1,\,i,\,-1,\,-i),\qquad D(\mathbf a_2)=\operatorname{diag}(-i,\,-1,\,i,\,-1).
$$

By (8), $D(C_4)$ sends basis vector $j$ to $j+1$, and $D(\sigma_x)$ sends it to $\pm$ basis vector $-j$, with indices modulo 4. The four pairs of translation eigenvalues are distinct, so a commuting matrix is diagonal. The cyclic shift then makes its diagonal entries equal, as in Section 5.

### The number of classes

The number of irreps can be found independently from the group law. By (1),

$$
\{S|\mathbf u\}\{R|\mathbf t\}\{S|\mathbf u\}^{-1}=\{SRS^{-1}\,|\,S\mathbf t+(I-SRS^{-1})\mathbf u\}.
$$

Fix one $R$ in each class of $P$. The classes of $G$ that contain elements with this rotational part correspond to the orbits, on the quotient $T/(I-R)T$, of those $S$ that commute with $R$. With $\mathbf t=(t_1,t_2)$ these orbits are as follows.

| $R$ | Label of an orbit | Classes |
|---|---|---|
| $I$ | $(t_1,t_2)$ modulo 4, up to signs and exchange | 6 |
| $C_2$ | $(t_1,t_2)$ modulo 2, up to exchange | 3 |
| $C_4$ | $t_1+t_2$ modulo 2 | 2 |
| $\sigma_x$ | $t_1$ modulo 2, and $t_2$ modulo 4 up to sign | 6 |
| $\sigma_d$ | $t_1+t_2$ modulo 4, up to sign | 3 |

The total is 20 classes, equal to the number of induced irreps.

### Reduction of the orbital space

Give the model one $d_{x^2-y^2}$ orbital on each copper site, one $p_x$ orbital at each $\mathbf n+(\tfrac12,0)$ and one $p_y$ orbital at each $\mathbf n+(0,\tfrac12)$. Take them to be orthonormal and without spin, and label them $\mu=\mathrm{Cu},x,y$. They span a space $V$ of dimension $3N=48$, on which $G$ acts by $(g\psi)(\mathbf r)=\psi(g^{-1}\mathbf r)$. The subspace $V_{\mathbf k}$ is spanned by the three Bloch sums

$$
|\mu,\mathbf k\rangle=N^{-1/2}\sum_{\mathbf n}\exp(i\mathbf k\cdot\mathbf n)\,|\mu,\mathbf n\rangle ,
$$

which a translation multiplies by $\lambda_{\mathbf k}(\mathbf t)$.

The mirror $\sigma_x$ reverses the sign of a $p_x$ orbital and moves it from cell $(n_1,n_2)$ to cell $(-n_1-1,n_2)$. It moves the other two orbitals to cell $(-n_1,n_2)$ without a change of sign. Relabelling the sums gives

$$
\sigma_x|x,\mathbf k\rangle=-\exp(-ik_x)\,|x,\sigma_x\mathbf k\rangle,\qquad
\sigma_x|\mu,\mathbf k\rangle=|\mu,\sigma_x\mathbf k\rangle\quad(\mu=\mathrm{Cu},y).
$$

The rule for $\sigma_y$ follows by exchanging $x$ and $y$. The mirror $\sigma_d$ sends $\mathbf k$ to $\sigma_d\mathbf k$, reverses the sign of the copper sum and exchanges the two oxygen sums.

At $\Gamma$ the copper sum is $B_1$ and the oxygen pair is $E$. At $M$ all three sums are even under $\sigma_x$; the symmetric oxygen combination is $A_1$, while the antisymmetric one and the copper sum are $B_1$. At $X$ all three are even under $\sigma_x$. At both $X$ and $\Delta$ the $p_y$ sum is odd under $\sigma_y$ and the other two are even. At $\Sigma$ the symmetric oxygen combination is even under $\sigma_d$ and the other two states are odd. At $Z$ all three are even under $\sigma_x$. Equation (19) now gives

$$
\begin{aligned}
V\cong{}&\Gamma_{B_1}\oplus\Gamma_E\oplus M_{A_1}\oplus2M_{B_1}\oplus2X_{++}\oplus X_{+-}\\
&\oplus2\Delta_+\oplus\Delta_-\oplus\Sigma_+\oplus2\Sigma_-\oplus3Z_+ .
\end{aligned}
$$

The dimensions on the right add up to 48, so every orbital state is accounted for. Any one-electron Hamiltonian on $V$ that commutes with $G$ reduces to matrices of size at most 3. Its 48 eigenvalues fall into four singlets, four doublets and nine quartets, and so take at most 17 distinct values.